Matching beta-cristobalite to Si(100) after a 45-degree rotation

**Problem**

A first-principles calculation of a defect at the Si/SiO₂ interface needs a periodic cell that holds both materials. One way to build it is to put a crystalline oxide on the silicon. Take ideal cubic beta-cristobalite, with lattice constant a_ox = 7.16 Å, and lay its (001) face on Si(100), with the cube axes of the oxide turned by 45° about the surface normal. The silicon lattice constant is a_Si = 5.431 Å.

(a) By what fraction must the oxide be strained in the plane to fit the silicon in the smallest common cell, and is it stretched or compressed?
(b) Is this strain unavoidable?
(c) What does it do to the Si–O bonds?
(d) Does the lattice match also join up all the silicon bonds?

Conventions: the silicon is thick and keeps its own lattice constant, so the oxide takes all the strain. The surface is unreconstructed. Strain is referred to the free oxide, and a positive value means stretching. Common cells that would need a strain of more than 30%, of either sign, are left out. A match is called coherent when both crystals repeat with the same in-plane cell, without dislocations.

**A tempting solution**

Both crystals are cubic, with edges of 7.16 Å and 5.431 Å. A rotation does not change a length. The oxide edge must therefore shrink to the silicon edge whatever the angle, and the strain is

a_Si/a_ox − 1 = 5.431/7.16 − 1 = −0.24.

The oxide would have to be compressed by 24%, and turning it would bring nothing.

**Where it fails**

It is true that a rotation changes no length. The fault lies in the next step, which compares the two cube edges although they no longer point the same way. Coherence requires a repeat vector of the oxide to coincide with a repeat vector of the silicon, in length and in direction. After the turn, the oxide cube edge lies along a face diagonal of the silicon cube, and it must be compared with the repeat distances found there, which are 3.840 Å and its multiples.

The proposed answer can be put to the test. Suppose the oxide really were compressed until its cube edge was 5.431 Å. Its surface sites would then form the same square net as those of silicon, with side 5.431/√2 = 3.840 Å along the face diagonals of its own cube. Turned by 45°, these sides lie along the silicon cube axes, where silicon repeats every 5.431 Å. The ratio of the two periods is √2, which is irrational, so along such an axis the two rows never meet again after a common starting point. The 24% compression is the right answer for the unrotated one-to-one match. For the rotated crystal it gives no match at all.

**The two surface nets**

Silicon has the diamond structure. In ideal beta-cristobalite the Si atoms also occupy a diamond lattice, with an oxygen atom between each pair of neighbours. A single (001) plane of Si atoms therefore has the same pattern in both crystals: the corners and the centre of each square cube face. With x and y along the cube axes, the sites are

(a/2)(m, n), with m + n even.

The shortest vectors are (a/2)(1, 1) and (a/2)(−1, 1). They are perpendicular and have length

d = (a/2)√2 = a/√2.

The net is thus square, with its sides along the face diagonals. Its side is 3.840 Å for silicon and 5.063 Å for the oxide.

**(a) The strain**

Keep x and y along the silicon cube axes. A turn by 45° takes a vector (u, v) to

R(u, v) = (u − v, u + v)/√2.

Apply this to the two shortest oxide vectors:

R (a_ox/2)(1, 1) = (a_ox/2)(0, 2)/√2 = (0, a_ox/√2),
R (a_ox/2)(−1, 1) = (a_ox/2)(−2, 0)/√2 = (−a_ox/√2, 0).

The turned oxide net has its sides along the silicon cube axes. The silicon sites on the y axis have m = 0, so n must be even, and the shortest silicon repeat there is (0, a_Si). A side of 5.063 Å therefore faces a repeat of 5.431 Å. The oxide is too short and has to be stretched:

e = a_Si/(a_ox/√2) − 1 = √2 a_Si/a_ox − 1.

The same result follows from the cube edge. It lies along the silicon face diagonal, where the silicon surface repeats every 3.840 Å. Two repeats make up the whole diagonal, √2 × 5.431 Å = 7.681 Å, so that

e = 7.681/7.16 − 1 = 0.0727.

**The oxide must be stretched by about 7% in both in-plane directions.** Each cube edge grows by 0.52 Å (0.052 nm).

It remains to check that all the oxide sites fit, not just the first ones. After the stretch, the oxide sites are the integer combinations

p(0, a_Si) + q(−a_Si, 0) = (a_Si/2)(−2q, 2p).

Here m = −2q and n = 2p are both even, so m + n is even and each point is a silicon site. The converse does not hold: silicon sites with m and n both odd have no oxide partner. The oxide covers half of the silicon sites, which will matter in part (d). A rigid sideways shift of the whole oxide would change the bonding but not the strain.

The smallest common cell is a square of side a_Si. A cell of side 3.840 Å would fit the oxide cube edge to a single silicon repeat, but at a strain of 3.840/7.16 − 1 = −46%, beyond the limit set in the conventions. The cell built on the oxide cube edge, of side 7.681 Å, has twice the area and the same strain.

The choice of reference deserves care. Dividing the misfit by the silicon length instead of the oxide length gives

1 − a_ox/(√2 a_Si) = 1 − 1/(1 + e) = e/(1 + e) = 6.8%.

Both numbers describe the same geometry. The area of the oxide grows by

(1 + e)² − 1 = 2e + e² = 15%.

In the limit of perfect fit, e = 0, the oxide would need a lattice constant of 7.681 Å. A larger one would make e negative, and the oxide would be compressed.

**(b) Is the stretch unavoidable?**

It is unavoidable in the cell just found. Other cells may do better. Consider square common cells, for which the strain is again equal in both directions. A vector with integer components p and q along the sides of a square net has length d√(p² + q²). Let the common cell contain N silicon net cells and M oxide net cells, where N and M are each a sum of two squares. Its side is √N a_Si/√2 on the silicon and √M a_ox/√2 on the free oxide, so

e(N, M) = (a_Si/a_ox)√(N/M) − 1.

The cell of part (a) has N = 2 and M = 1. A cell with a smaller strain, of either sign, must satisfy

1 − 0.0727 < 0.7585 √(N/M) < 1 + 0.0727.

Division by 0.7585 and squaring give

1.49 < N/M < 2.

The upper limit is 2 because N/M = 2 is the case already found. Now try the possible N in order:

N = 1 needs M between 0.50 and 0.67: none.
N = 2 needs M between 1 and 1.34: none.
N = 4 needs M between 2 and 2.68: none.
N = 5 needs M between 2.5 and 3.35: only 3, which is not a sum of two squares.
N = 8 needs M between 4 and 5.35: M = 5 is allowed.

No square cell with N below 8 has less strain than the 45° cell. The first that does has four times its area. The cells that successively lower the strain, up to N = 16, are:

N = 8, M = 5: side 10.86 Å, strain −4.1%, turn 18.4°.
N = 9, M = 5: side 11.52 Å, strain +1.8%, turn 26.6°.
N = 16, M = 9: side 15.36 Å, strain +1.1%, turn 0°.

The last is an unrotated oxide with three of its net sides on four silicon net sides. The unrotated orientation is therefore not hopeless in itself; what fails there is the one-to-one match. If the angle is held at 45°, the next square cell with a smaller strain has N = 49 and a side of 2.69 nm, and its strain is still −6.1%. The word "must" thus belongs to the small coherent cell. Geometry alone does not say which cell has the lowest energy, since that also depends on the bonds formed across the interface.

The other way out is to give up coherence. Along a silicon cube axis, an unstretched oxide has one row every d_ox = 5.063 Å, against one silicon repeat every 5.431 Å. Over a length D the oxide has one row more than the silicon has repeats if

D/d_ox − D/a_Si = 1.

Bringing the left side to a common denominator gives

D = d_ox a_Si/(a_Si − d_ox) = a_Si/e,

where the last form follows from a_Si − d_ox = e d_ox. The result is D = 7.5 nm. A fully relaxed oxide would have one extra row every 7.5 nm along each cube axis. Extra rows are the mark of misfit dislocations, but their spacing need not be that of the dislocation lines. A shift of the oxide by one silicon net side, 3.840 Å along a face diagonal, already restores the fit. The lines can therefore run along the face diagonals, 3.840 Å/e = 5.3 nm apart.

Partial relaxation lies between the two cases. If the extra rows are a distance P apart, the length P holds P/a_Si + 1 oxide rows. Their mean spacing is a_Si/(1 + a_Si/P), and the mean strain that remains is

e_left = (1 + e)/(1 + a_Si/P) − 1.

For P → ∞ this returns e, the coherent case. For P = D the ratio a_Si/P equals e, and the strain vanishes. For P = 2D, about 15 nm, it is 1.0727/1.0364 − 1 = 3.5%. A periodic cell that described such dislocations would have to be several nanometres wide, which is why a small first-principles cell imposes the full strain.

**(c) What happens to the bonds**

In the oxide's own cube axes, the vector from one Si atom to a neighbouring Si atom has components of size a∥/4, a∥/4 and c/4. Here a∥ is the in-plane lattice constant and c the one normal to the interface. The distance is

d_SiSi = √(2a∥² + c²)/4.

For the free oxide, a∥ = c = 7.16 Å, and d_SiSi = √3 × 7.16/4 = 3.100 Å. With oxygen exactly halfway, the Si–O length would be 1.550 Å. A typical Si–O bond is longer, roughly b = 1.61 Å. If b is held at this value, the oxygen must sit off the line and the bridge is bent. Half the Si–O–Si angle θ then has the sine (d_SiSi/2)/b, so

θ = 2 arcsin(d_SiSi/(2b)) = 149°.

The bent bridge holds a reserve of length. Straightening it allows d_SiSi to grow to 2b = 3.220 Å, which is 3.9% more than in the free oxide.

Now stretch the plane to a∥ = 7.681 Å. If c stays at 7.16 Å, then d_SiSi = 3.252 Å, an increase of 4.9%. The reserve is used up, and the bonds must lengthen to at least 1.626 Å on average, about 1% more than b. A strain of 7% in the plane thus costs only about 1% in bond length, for two reasons: the bonds lie obliquely to the plane, and the bridges open first.

If the oxide is free to contract along the normal, even this 1% can be avoided. The bridges are just straight, with unstretched bonds, when d_SiSi = 2b:

(2a∥² + c²)/16 = 4b²,
c² = 64b² − 2a∥².

This gives c = 6.92 Å, a contraction of 3.3%. For a smaller c the bridges remain bent. The digits should not be trusted far, because c² is a difference of two large numbers. Differentiation gives dc = 64b db/c, so a change of 0.01 Å in b moves c by 0.15 Å, about 2% of the lattice constant. With b above 1.626 Å no contraction would be needed.

The price that remains is paid in the angles at the Si atoms. With a∥ and c unequal, the four neighbour directions are (a∥, a∥, c), (−a∥, −a∥, c), (a∥, −a∥, −c) and (−a∥, a∥, −c). Each has squared length 2a∥² + c². The scalar products give two kinds of angle:

cos α₁ = (c² − 2a∥²)/(2a∥² + c²), for the first and second,
cos α₂ = −c²/(2a∥² + c²), for the first and third.

For a∥ = c both cosines are −1/3, the tetrahedral value, and the angle is 109.5°. With straight bridges and c = 6.92 Å, the O–Si–O angles are 115.0° and 106.8°. In this geometry the strain has gone into opened bridges and distorted tetrahedra. It is a limiting case: a relaxed oxide balances the cost of bond lengths against that of angles, and may keep slightly bent bridges and slightly longer bonds.

The density also changes. It is 2.17 g/cm³ for the free oxide, 1.89 g/cm³ after the stretch with c fixed, and 1.95 g/cm³ with straight bridges. The normal contraction recovers only a small part of the 15% growth in area.

An independent estimate treats the oxide as an isotropic elastic solid, with rough values for silica glass: Young modulus E = 70 GPa and Poisson ratio ν = 0.17. Let σ be the equal in-plane stress. The top surface is free, so the normal stress is zero, and Hooke's law reads

e = (σ − νσ)/E, ε_z = −2νσ/E.

The first equation gives σ = Ee/(1 − ν). Inserted in the second, it gives ε_z = −2νe/(1 − ν). The numbers are

σ = 70 × 0.0727/0.83 = 6.1 GPa,
ε_z = −0.34 × 0.0727/0.83 = −3.0%.

The elastic energy per volume is half of stress times strain, summed over the two in-plane directions, which is σe. One SiO₂ unit occupies a_ox³/8 = 45.9 Å³, so its energy is about 0.13 eV. The total grows in proportion to the oxide thickness, and with it the gain from relaxation by dislocations. Linear elasticity is being used here at a strain where it need not hold, so these are sizes and not predictions. The constants also belong to the glass. Cristobalite deforms by tilting and distorting its tetrahedra, and since stiff O–Si–O angles resist a shorter c, its normal contraction may be much smaller than 3%. The closeness of −3.0% to the −3.3% found above is no confirmation of either, given how strongly the latter depends on b.

**(d) Counting the bonds**

The smallest common cell has area a_Si². A silicon net cell has area a_Si²/2 and holds one atom, so the common cell contains two silicon surface atoms. Each has two of its four bonds pointing out of the crystal, which makes four broken bonds. The oxide plane above has one Si atom in this cell, with two bonds pointing down. Two silicon bonds are left over:

(4 − 2)/a_Si² = 2/(5.431 × 10⁻⁸ cm)² = 6.8 × 10¹⁴ per cm².

In this cell half of the silicon bonds thus find no partner, and even a perfect fit of the lattice constants would not change that. The remaining two per cell can be closed by joining two surface atoms into a dimer, by one oxygen atom bridging them, or by two hydrogen atoms. The first two ways need each surface atom to give one bond to the oxide and keep one. If both leftover bonds sit on the same uncovered atom, such atoms are 5.431 Å apart, too far for a dimer or a single oxygen bridge. This has to be done before a single defect is introduced. Otherwise the calculation describes a dense layer of broken bonds in place of an isolated one. The count does not show whether the bonds have favourable directions; that requires relaxing the atoms.

**The model beside a real interface**

The gate oxide grown thermally on silicon is amorphous. It has no lattice constant, so the assumption of a crystalline oxide fails and the 7% is not a strain to be expected in a device. It belongs to the model cell. The density of the free model oxide, 2.17 g/cm³, is close to that of silica glass, roughly 2.2 g/cm³, while the stretched oxide is too light by more than a tenth. A good thermal interface after a hydrogen anneal has very roughly 10¹⁰ to 10¹¹ electrically active defects per cm², thousands of times fewer than the leftover bonds counted above. Nearly all silicon bonds there must be closed in some way.

Two further effects shift the misfit itself. Beta-cristobalite is the high-temperature form, whereas the silicon constant used here is that of room temperature. With a rough mean expansion coefficient of 4 × 10⁻⁶ per K, heating the silicon by 1000 K at fixed a_ox multiplies 1 + e by 1.004, and the strain rises from 7.3% to 7.7%. An approximate density functional gives its own lattice constants. If their ratio a_Si/a_ox comes out 1% too large, 1 + e grows by 1% and the strain becomes 8.3%. The shift can be much larger, because the 7.16 Å used here goes with bent bridges. A static calculation that keeps the ideal cubic symmetry has straight bridges and a lattice constant near 8b/√3 = 7.44 Å, against which the misfit is only 3.3%. In a calculation, both constants should therefore come from the same functional, or the cell will contain an additional strain that belongs to neither material.

Energy levels computed in the small cell are those of a stretched oxide. Repeating the calculation in one of the larger cells of part (b), with the defect and its bonding kept as similar as possible, would indicate how much the stretch matters. The numerical output below gives the lengths, strains and bond counts in more digits.

Table of computed values

```
silicon lattice constant: 5.4310 angstrom
free oxide lattice constant: 7.16 angstrom
silicon surface net side: 3.8403 angstrom
oxide surface net side: 5.0629 angstrom
silicon face diagonal: 7.6806 angstrom
unrotated one-to-one strain: -24.15 %
rotation found from atoms: 45.00 degrees
rotated oxide strain: 7.27 %
same misfit over silicon length: 6.78 %
edge extension: 0.5206 angstrom
area increase: 15.07 %
record square cells (N, M, side in angstrom, strain, turn):
   1  1   3.840 A  -24.15 %   0.00 deg
   2  1   5.431 A   +7.27 %  45.00 deg
   8  5  10.862 A   -4.05 %  18.43 deg
   9  5  11.521 A   +1.77 %  26.57 deg
  16  9  15.361 A   +1.14 %   0.00 deg
next better cell at 45 degrees: N = 49
  its side: 2.688 nm
  its strain: -6.14 %
extra-row spacing, unstretched: 7.47 nm
Si-O length used (rough): 1.61 angstrom
Si-Si distance, free oxide: 3.1004 angstrom
Si-Si distance, stretched, c fixed: 3.2524 angstrom
straight-bridge Si-Si limit: 3.2200 angstrom
half Si-Si, free: 1.5502 angstrom
half Si-Si, stretched, c fixed: 1.6262 angstrom
free Si-O-Si angle: 148.7 degrees
c for straight bridges: 6.9217 angstrom
change of c for this: -3.33 %
O-Si-O angles then: 106.8, 115.0 degrees
density, free oxide: 2.174 g/cm3
density, stretched, c fixed: 1.890 g/cm3
density, straight bridges: 1.955 g/cm3
surface atoms per small cell, Si / oxide: 2 / 1
broken bonds per small cell: 4 / 2
unmatched silicon bonds: 6.78e+14 per cm2
rough Young modulus, Poisson ratio: 70 GPa, 0.17
rough biaxial stress: 6.1 GPa
rough elastic normal strain: -3.0 %
rough elastic energy: 0.13 eV per SiO2
rough Si expansion: 4e-06 per K over 1000 K
strain with hot silicon: 7.70 %
strain if lattice ratio is 1 % larger: 8.34 %
```
